# A 4H-SiC defect level in 3C-SiC: estimate and first correction

## The situation

An electron trap in n-type 4H-SiC lies 0.6 eV below the conduction edge. At room temperature, and at the electron density used below, such a trap is almost always filled. Suppose the same defect sits in 3C-SiC, whose gap is smaller by almost an electronvolt. Is there still a level in the gap, or has the conduction edge moved below it?

The leading answer needs one subtraction. The first correction comes from the coupling of the defect orbital to the conduction band it now overlaps. Both are worked out here, and the margin is then compared with the errors of the assumptions.

Energies are in eV. The depth $d$ of a level is counted downward from the conduction edge, so a negative depth means a level above that edge. Subscripts 4 and 3 denote 4H and 3C.

## Leading order: two gaps on one energy scale

Let $E(N)$ be the energy of the crystal with $N$ electrons on the defect. With a reservoir at Fermi energy $\mu$, the stable charge state minimizes $E(N)-N\mu$. States with $N$ and $N+n$ electrons are equally favourable when

$$E(N)-N\mu=E(N+n)-(N+n)\mu .$$

Cancelling $N\mu$ and solving for $\mu$ gives the charge-transition level

$$\varepsilon=\frac{E(N+n)-E(N)}{n}.$$

For $n=1$ this is the energy of adding one electron. For $n=2$ it is the mean energy per electron of adding a pair. The level lies in the gap if the stable charge state changes while $\mu$ moves from the valence to the conduction edge.

Put the zero of energy at the 4H valence edge, and let $v$ be the height of the 3C valence edge above it. Then

$$\varepsilon=E_{g4}-d_4,\qquad E_{c3}=v+E_{g3}.$$

If $\varepsilon$ is the same in both hosts, the depth in 3C is

$$d_3=E_{c3}-\varepsilon=d_4-(E_{g4}-E_{g3})+v .$$

Aligned valence edges mean $v=0$. The level is in the 3C gap if $0<d_3<E_{g3}$. The first inequality requires $d_4>E_{g4}-E_{g3}$: the level must be deeper in 4H than the amount by which the gap shrinks.

With rough room-temperature gaps of 3.26 and 2.36 eV,

$$E_{g4}-E_{g3}=0.90\ \text{eV},\qquad d_3=0.60-0.90=-0.30\ \text{eV}.$$

The level is 2.66 eV above the common valence edge, while the 3C conduction edge is at 2.36 eV. At leading order the level leaves the gap and lies

$$\eta=-d_3=0.30\ \text{eV}$$

above the conduction edge.

## First correction: coupling to the band

A level above the edge is degenerate with band states. Take one orbital at energy $\eta$ above the edge, coupled to band states $k$ of energy $E_k$ by matrix elements $V_k$. Electron repulsion on the orbital and relaxation of the atoms are left out. Only without relaxation does the orbital energy equal the height of the charge-transition level. Suppose instead that each charge state costs an energy $S$ when distorted into the geometry of the other. The orbital then lies at $\eta+S$ in the geometry of the empty defect and at $\eta-S$ in that of the filled one. For $S>\eta$ a filled defect could hold its electron for a time, although the empty state is the stable one. The model below describes the case $S=0$.

Let $a$ and $b_k$ be the amplitudes on the orbital and in the band. The eigenvalue equations are

$$(\lambda-\eta)a=\sum_kV_kb_k,\qquad(\lambda-E_k)b_k=V_ka .$$

For $\lambda$ outside the band, the second equation gives $b_k=V_ka/(\lambda-E_k)$. Inserting this in the first and dividing by $a$,

$$\lambda-\eta=\int_0^W\frac{J(E)}{\lambda-E}\,dE,\qquad J(E)=\sum_kV_k^2\,\delta(E-E_k).$$

The density of states near a three-dimensional band edge grows as $\sqrt E$. With a constant matrix element and a cutoff $W$, the model is

$$J(E)=c\sqrt E,\qquad c=\frac{\Gamma}{2\pi\sqrt\eta}.$$

This choice makes $2\pi J(\eta)=\Gamma$, so that $\Gamma$ is the golden-rule width at the uncorrected position. The round values $\Gamma=0.05$ eV and $W=3$ eV are model parameters, not properties derived for a particular defect.

### Can a bound state survive?

A bound state in the gap needs $\lambda<0$. Define

$$g(\lambda)=\lambda-\eta+\int_0^W\frac{J(E)}{E-\lambda}\,dE .$$

Its derivative, $1+\int J/(E-\lambda)^2dE$, is positive, so $g$ rises steadily from $-\infty$ to its value at the edge. It has a zero below the edge only if that edge value is positive:

$$\eta<P,\qquad P=\int_0^W\frac{c\sqrt E}{E}\,dE=2c\sqrt W=\frac{\Gamma}{\pi}\sqrt{\frac W\eta}.$$

Here $P$ is the downward push exerted by the band on a state at its edge. For the example,

$$P=\frac{0.05}{\pi}\sqrt{\frac{3.0}{0.30}}=0.050\ \text{eV},$$

which is well below 0.30 eV, so no bound state survives. Setting $P=\eta$ gives the width needed to keep one:

$$\Gamma_c=\pi\eta\sqrt{\frac{\eta}{W}}=0.298\ \text{eV},$$

about six times the chosen width. Diagonalization with 600 band states tested this threshold: there was no state below the edge at $0.95\,\Gamma_c$ and there was one at $1.05\,\Gamma_c$.

The criterion for the 4H depth, taken before coupling to the 4H band, now has its first correction. Keep $c$ and $W$ fixed while the level is moved. A bound state in 3C requires $\eta<P$, and $\eta=E_{g4}-E_{g3}-d_4$, hence

$$d_4>E_{g4}-E_{g3}-P\simeq0.90-0.05=0.85\ \text{eV}.$$

A depth of 0.60 eV still falls short by 0.25 eV. A measured depth already includes the push of the 4H band; with the same coupling in both hosts, the required measured depth is about 0.87 eV, and the conclusion is the same.

### The second limit: just past the threshold

If $\eta$ is slightly smaller than $P$, put $\lambda=-b$ with small $b>0$. The substitution $E=u^2$ gives

$$\int_0^W\frac{\sqrt E}{E+b}dE=2\sqrt W-2\sqrt b\,\arctan\sqrt{\frac Wb}\simeq2\sqrt W-\pi\sqrt b .$$

The bound-state equation becomes $b+\eta=P-\pi c\sqrt b$. For $\sqrt b\ll\pi c$ the term $b$ is negligible beside $\pi c\sqrt b$, so

$$b\simeq\left(\frac{P-\eta}{\pi c}\right)^2 .$$

The binding energy therefore starts quadratically, but only while $P-\eta\ll(\pi c)^2\simeq2$ meV. In that narrow range the level is much shallower than a rigid shift by $P$ would suggest. At $P-\eta=1$ meV the full equation gives $b=0.26$ meV against 0.48 meV from the quadratic law, and at $P-\eta=20$ meV it gives 15 meV, already three quarters of the rigid value.

### Where is the resonance?

When $\eta$ exceeds $P$, no bound state is left. The orbital forms a well-defined resonance once its width, about $2\pi c\sqrt E$ at height $E$, is smaller than that height, which requires $E$ above $(2\pi c)^2\simeq0.008$ eV; the example is far beyond this. At an energy $E$ inside the band, the integral over band states has a principal value $\Lambda(E)$ and an imaginary part $-\pi J(E)$. The real part gives the displacement. With $E'=u^2$,

$$\Lambda(E)=c\,\mathrm{P}\!\!\int_0^{\sqrt W}\frac{2u^2}{E-u^2}du
=c\left[-2\sqrt W+2E\,\mathrm{P}\!\!\int_0^{\sqrt W}\frac{du}{E-u^2}\right],$$

because $u^2=E-(E-u^2)$. The remaining integral has the antiderivative $\ln|(\sqrt E+u)/(\sqrt E-u)|/(2\sqrt E)$. The logarithms on the two sides of the pole cancel, and the result is

$$\Lambda(E)=c\left[\sqrt E\,\ln\frac{\sqrt W+\sqrt E}{\sqrt W-\sqrt E}-2\sqrt W\right].$$

The resonance energy solves $E^*=\eta+\Lambda(E^*)$. Since $\Lambda$ is proportional to $\Gamma$, replacing $E^*$ by $\eta$ in its argument gives the first correction:

$$E^*\simeq\eta+\frac{\Gamma}{2\pi}\left[\ln\frac{\sqrt W+\sqrt\eta}{\sqrt W-\sqrt\eta}-2\sqrt{\frac W\eta}\right].$$

With $W/\eta=10$ the logarithm is 0.655 and the second term is 6.325, so

$$E^*\simeq0.300+0.00796\,(0.655-6.325)=0.255\ \text{eV}.$$

Solving the equation without this replacement gives 0.254 eV. For these parameters the first correction is adequate: it lowers the resonance by 15% of $\eta$ and leaves it in the band. The expansion fails when $P$ becomes comparable with $\eta$.

### How long does the electron stay?

Near the resonance the amplitude on the orbital has the denominator $E-E^*+i\pi J(E^*)$, if the slope of $\Lambda$ is neglected. The amplitude then decays as $e^{-\pi Jt/\hbar}$ and the probability as $e^{-\Gamma^*t/\hbar}$, with

$$\Gamma^*=2\pi J(E^*)=\Gamma\sqrt{\frac{E^*}{\eta}}=0.05\sqrt{\frac{0.254}{0.30}}=0.046\ \text{eV}.$$

The lifetime is $\hbar/\Gamma^*=14$ fs for this chosen coupling. It is inversely proportional to the width, so it is not a prediction for a real defect.

The decay of the orbital, computed from 1200 band states and read between the times $\hbar/\Gamma$ and $2\hbar/\Gamma$, gives a width of 0.0465 eV against 0.0460 eV from the formula. The decay is not purely exponential, so this number depends on the time window: windows between $0.5\,\hbar/\Gamma$ and $6\,\hbar/\Gamma$ give values from 0.0462 to 0.0482 eV. The main correction to the formula can be identified. Keeping the slope of $\Lambda$ divides the width by $1-\Lambda'(E^*)$, and differentiation gives

$$\Lambda'(E)=c\left[\frac{1}{2\sqrt E}\ln\frac{\sqrt W+\sqrt E}{\sqrt W-\sqrt E}+\frac{\sqrt W}{W-E}\right]\simeq0.018$$

at $E^*$. This raises the width by about 2%, to 0.0468 eV. The exact complex pole of the amplitude has the same width to these digits, and the decay between $2\hbar/\Gamma$ and $4\hbar/\Gamma$ also gives 0.0468 eV.

For comparison, the same orbital with the same $c$ and $W$, placed 0.6 eV below the edge as in 4H, forms a bound state with 98.6% of its weight on the orbital.

## What the change does to the occupation

Consider a single-electron level with two spin states for the added electron. The empty state has statistical weight 1 and the filled states together have $2e^{-(\varepsilon-\mu)/kT}$. The filled fraction is

$$f=\frac{2e^{-(\varepsilon-\mu)/kT}}{1+2e^{-(\varepsilon-\mu)/kT}} .$$

Hold the conduction-electron density at $10^{16}$ cm$^{-3}$ and the temperature at 300 K in both hosts. The Fermi energies are then 0.194 eV below the 4H edge and 0.190 eV below the 3C edge. In 4H the level is $0.600-0.194=0.406$ eV below the Fermi energy, and its empty fraction is $7.6\times10^{-8}$. In 3C it is $0.300+0.190=0.490$ eV above, and a sharp level would have a filled fraction of $1.2\times10^{-8}$.

These fractions describe sharp levels. The orbital itself is mixed with the band in both hosts. In 4H the bound state carries 98.6% of the orbital, so about 1.4% of the orbital is empty even when the bound state is filled. In 3C the spectral weight of the orbital per spin is

$$A(E)=\frac{J(E)}{[E-\eta-\Lambda(E)]^2+\pi^2J(E)^2}.$$

Near the edge $\Lambda\simeq-P$ and $J$ is small, so $A\simeq c\sqrt E/(\eta-P)^2$. Multiplying by the Boltzmann factor $e^{(\mu-E)/kT}$, with $\mu$ measured from the edge, and using $\int_0^\infty\sqrt E\,e^{-E/kT}dE=\tfrac{\sqrt\pi}{2}(kT)^{3/2}$, the tail near the edge contributes for two spins

$$f_{\text{tail}}\simeq\frac{\sqrt\pi\,c\,(kT)^{3/2}}{(\eta-P)^2}\,e^{\mu/kT}\sim10^{-6}.$$

The tail thus outweighs the sharp-level value by about two orders of magnitude in this model. The orbital is nearly empty in either description.

### What density brings the Fermi energy to the level?

At zero temperature, one valley with two spins holds $k^3/(3\pi^2)$ electrons per volume. Rescaling the ellipsoidal valley to a sphere replaces the mass by $m=(m_lm_t^2)^{1/3}$. With rough masses of 0.68 and 0.25 electron masses, $m=0.349\,m_e$. For three valleys, a Fermi energy $\mu=\eta$ requires

$$n_0=\frac{3}{3\pi^2}\left(\frac{2m\eta}{\hbar^2}\right)^{3/2}=4.62\times10^{20}\ \text{cm}^{-3}.$$

The first thermal correction follows from integrating the Fermi integral by parts. Let $F(E)$ be the Fermi function:

$$\int_0^\infty\sqrt E\,F\,dE=\frac23\int_0^\infty E^{3/2}\left(-\frac{dF}{dE}\right)dE .$$

For $kT\ll\mu$ the factor $-dF/dE$ is a narrow even peak about $\mu$ with second moment $\pi^2(kT)^2/3$. Expanding $E^{3/2}$ to second order, with second derivative $\tfrac34\mu^{-1/2}$, gives

$$n\simeq n_0\left[1+\frac{\pi^2}{8}\left(\frac{kT}{\mu}\right)^2\right].$$

With $kT=0.0259$ eV and $\mu=0.30$ eV the correction is 0.9%, giving $4.66\times10^{20}$ cm$^{-3}$, in agreement with the full Fermi integral. The band shift matters more: using $E^*=0.254$ eV multiplies the density by $(0.254/0.30)^{3/2}=0.78$. Nonparabolicity and gap narrowing are neglected, so the useful statement is a few times $10^{20}$ cm$^{-3}$. This density fills the level only partly: for a sharp level at the Fermi energy, the formula for $f$ gives $2/3$.

## What may remain in the gap

Losing the deep level need not leave the gap empty of states. If the defect is positive after releasing its electron, its Coulomb tail attracts a conduction electron. For an isotropic mass $m$, in units of $m_e$, and relative permittivity $\epsilon$, measure length in units of $(\epsilon/m)a_0$. Kinetic and potential energy then both scale as $m/\epsilon^2$ hartree, and the hydrogen ground state gives

$$E_b=\frac{m}{\epsilon^2}\,\mathrm{Ry},\qquad \mathrm{Ry}=13.6\ \text{eV}.$$

The 3C valley is anisotropic. Replacing both masses by the light $m_t$ raises the kinetic energy of every trial state, and replacing both by the heavy $m_l$ lowers it. By the variational principle the single-valley binding energy lies between the two isotropic results. With $\epsilon=9.7$ these bounds are 36 and 98 meV. Short-range forces and mixing between valleys are left out. A defect that is neutral after losing its electron has no such Coulomb series.

## How safe is the verdict?

Let the absolute level rise by $\delta$ between 4H and 3C. Before band coupling, the height above the 3C edge is

$$\eta=E_{g4}-E_{g3}-d_4-v+\delta .$$

The errors enter linearly, and the danger comes from those that reduce $\eta$. Rough allowances are 0.10 eV for the valence offset, 0.05 eV for the gap difference and 0.10 eV for the change of the defect level. The band push adds 0.05 eV. Counting it in full is cautious, because the 4H level has already been pushed down by its own conduction band.

Temperature is treated with the level fixed to the valence edge and a rough gap slope of 0.3 meV/K. Heating by 300 K lowers the 3C conduction edge by 0.09 eV and raises the height to 0.39 eV. Cooling by the same amount would reduce it to 0.21 eV if the slope stayed constant; since the gap changes more slowly at low temperature, this is a lower bound.

No single allowance reaches 0.30 eV. Added in quadrature, as if all were independent errors, they amount to 0.18 eV and leave a margin of 0.12 eV. The band push, however, is a shift of known sign; subtracting it in full before adding the other four in quadrature leaves only about 0.07 eV. If all act adversely together, they amount to 0.39 eV and exceed the height of 0.30 eV by 0.09 eV. At a fixed 300 K the temperature term drops out, and the other four add up to 0.30 eV, just the available height. The verdict is therefore probable but not certain.

The example resembles the carbon-vacancy electron trap in 4H-SiC, whose depth is roughly 0.6 to 0.7 eV. The density of $10^{16}$ cm$^{-3}$ is reasonable for a lightly doped epitaxial layer; the density that brings the Fermi energy to the level is far outside that regime. The real trap captures two electrons and is neutral when it has lost them. The level criterion covers this case through the mean energy per electron, but the single-electron occupation formula and the resonance model do not, and the shallow Coulomb series does not apply. The assumption most open to doubt is the unchanged defect level, since the atomic surroundings differ between polytypes and between sites within 4H. The allowance of 0.10 eV for this is a judgement; a downward change of about 0.25 eV, together with the model's band push, would bring the level back to the edge.

Under the stated assumptions, the level does not stay in the 3C gap. If the atoms do not relax, it becomes a resonance about 0.3 eV (0.01 hartree) above the conduction edge, or about 0.25 to 0.28 eV with the model's band coupling, depending on whether the 4H depth is taken before or after coupling to its own band. The numerical output below lists the inputs and results.

## Computed results

```
4H gap, rough input: 3.26 eV
3C gap, rough input: 2.36 eV
Gap difference = break-even 4H depth: 0.90 eV
Level depth in 4H: 0.60 eV
Level above common valence edge: 2.66 eV
Signed depth in 3C: -0.30 eV
Height above 3C conduction edge: 0.30 eV
Valence offset needed to reach edge: 0.30 eV
Model coupling width: 0.050 eV
Model band width: 3.0 eV
Critical coupling width: 0.298 eV
Shifted resonance above edge: 0.254 eV
Decay width, formula: 0.0460 eV
Decay width, diagonalization: 0.0465 eV
Resonance lifetime: 14.3 fs
Orbital weight of bound state in 4H: 0.986
Temperature: 300 K; kT: 0.0259 eV
Example electron density: 1.0e+16 cm^-3
Conduction valleys in each host: 3
3C longitudinal mass: 0.68 m_e
3C transverse mass: 0.25 m_e
3C density mass per valley: 0.349 m_e
4H density mass per valley: 0.39 m_e
Fermi energy from 4H edge: -0.194 eV
Fermi energy from 3C edge: -0.190 eV
Empty fraction in 4H: 7.6e-08
Filled fraction in 3C: 1.2e-08
3C density to reach level, 0 K: 4.62e+20 cm^-3
3C density to reach level, 300 K: 4.66e+20 cm^-3
Relative permittivity: 9.7
Shallow binding, lower: 36 meV
Shallow binding, upper: 98 meV
Gap slope size, rough: 0.3 meV/K
Temperature change considered: 300 K
Height after heating: 0.39 eV
Height after cooling, lower bound: 0.21 eV
Allowance, valence-edge offset: 0.100 eV
Allowance, gap-difference error: 0.050 eV
Allowance, defect-level change: 0.100 eV
Allowance, temperature shift: 0.090 eV
Allowance, band-coupling push: 0.050 eV
Allowances in quadrature: 0.18 eV
Allowances added linearly: 0.39 eV
Margin after quadrature sum: 0.12 eV
Margin after linear sum: -0.09 eV
```
